# Threshold Shift from an Ionized Boron Sheet at the Silicon–Oxide Interface: verification in Python

```python
# Result under test: an extra ionized acceptor sheet N at the Si/SiO2 interface
# raises the n-channel threshold by q*N/C, C = eps_oxide/t_oxide (about 23 mV
# for N = 1e11 cm^-2 and 5 nm). Corrections for a buried sheet are also tested.
# x: depth into silicon; psi: potential relative to neutral bulk; W: depletion
# width; gate voltage is measured from the flat-band voltage without the sheet.
# SI units inside, engineering units in the printed output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
nm = 1e-9
t_ox = 5 * nm
dose = 1e11 * 1e4
doping = 5e17 * 1e6
gap = 1.12           # eV, rough, held fixed with temperature
T_room = 300.0


def intrinsic(T):
    # rough 1e10 cm^-3 at 300 K, scaled with temperature
    return 1e16 * (T / 300)**1.5 * np.exp(
        -gap * q / (2 * kB) * (1 / T - 1 / 300))


def bulk(NA, T):
    vt = kB * T / q
    phi_f = vt * np.log(NA / intrinsic(T))
    width = np.sqrt(2 * eps_si * 2 * phi_f / (q * NA))
    return vt, phi_f, width


class Mesh:
    def __init__(self, refine=1):
        r = refine
        self.x = nm * np.concatenate([
            np.linspace(-t_ox / nm, 0, 10 * r + 1),
            np.linspace(0, 4, 80 * r + 1)[1:],
            np.linspace(4, 20, 80 * r + 1)[1:],
            np.linspace(20, 300, 280 * r + 1)[1:]])
        self.surface = 10 * r
        self.x[self.surface] = 0.0
        h = np.diff(self.x)
        self.mid = (self.x[1:] + self.x[:-1]) / 2
        self.coupling = np.where(self.mid < 0, eps_ox, eps_si) / h
        silicon = np.where(self.mid > 0, h, 0.0)
        self.volume = np.zeros(len(self.x))
        self.volume[:-1] += silicon / 2
        self.volume[1:] += silicon / 2

    def sheet(self, depth, amount=dose):
        extra = np.zeros(len(self.x))
        extra[np.argmin(abs(self.x - depth))] = amount
        return extra

    def exponential(self, decay):
        edges = np.concatenate([[self.x[0]], self.mid, [self.x[-1]]])
        edges = np.clip(edges, 0, None)
        return -dose * np.diff(np.exp(-edges / decay))


def solve_poisson(mesh, gate, NA, T, extra):
    vt, phi_f, width = bulk(NA, T)
    n0 = intrinsic(T)**2 / NA
    x, c, vol = mesh.x, mesh.coupling, mesh.volume
    psi = np.where(x < 0, 2 * phi_f - (gate - 2 * phi_f) * x / t_ox,
                   2 * phi_f * np.clip(1 - x / width, 0, 1)**2)
    psi[0], psi[-1] = gate, 0.0
    for _ in range(400):
        p = NA * np.exp(-psi / vt)
        n = n0 * np.exp(psi / vt)
        charge = q * (p - n - NA + n0) * vol - q * extra
        flux = c * np.diff(psi)
        residual = np.diff(flux) + charge[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = c[1:-1]
        band[1] = -(c[1:] + c[:-1]) - (q / vt * (p + n) * vol)[1:-1]
        band[2, :-1] = c[1:-1]
        step = solve_banded((1, 1), band, -residual)
        psi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(abs(step)) < 1e-9:
            return psi, n0 * np.exp(psi / vt) * vol
    raise RuntimeError("Poisson iteration did not converge")


def threshold(mesh, extra, NA=doping, T=T_room, electrons=None):
    # fixed surface potential 2*phi_f, or fixed electron sheet density if given
    phi_f = bulk(NA, T)[1]

    def miss(gate):
        psi, n_cell = solve_poisson(mesh, gate, NA, T, extra)
        if electrons is None:
            return psi[mesh.surface] - 2 * phi_f
        return np.log(n_cell.sum() / electrons)
    return brentq(miss, 0.5, 3.0, xtol=1e-10)


def fixed_charge_formula(x, weight, depth, width):
    # first-order shift when the total electron charge is held fixed
    mean_depth = np.sum(weight * x)
    overlap = np.sum(weight * np.clip(depth - x, 0, None))
    a = -q * dose / eps_si * overlap / (width - mean_depth)
    return ((q * dose + eps_si * a) / C + a * width
            + q * dose * depth / eps_si)


def quantum_threshold(electrons, depth, amount, spacing=0.1 * nm):
    # anisotropic silicon valleys in the depletion potential, hard oxide wall
    vt = kB * T_room / q
    x = spacing * np.arange(1, int(round(40 * nm / spacing)))
    m_dos = (0.916 * 0.19**2)**(1 / 3) * m0
    Nc = 12 * (m_dos * kB * T_room / (2 * np.pi * hbar**2))**1.5
    band_bulk = vt * np.log(Nc * doping / intrinsic(T_room)**2)
    valleys = [(2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916))]

    def density(width):
        pot = (q * doping * np.clip(width - x, 0, None)**2 / (2 * eps_si)
               + q * amount * np.clip(depth - x, 0, None) / eps_si)
        total = np.zeros(len(x))
        for number, m_z, m_xy in valleys:
            kin = hbar**2 / (2 * m_z * m0 * spacing**2 * q)
            level, wave = eigh_tridiagonal(
                2 * kin - pot, -kin * np.ones(len(x) - 1),
                select='i', select_range=(0, 11))
            states = number * m_xy * m0 * kB * T_room / (np.pi * hbar**2)
            filled = states * np.logaddexp(0, -(level + band_bulk) / vt)
            total += wave**2 @ filled
        return total
    width = brentq(lambda w: np.log(density(w).sum() / electrons),
                   30 * nm, 80 * nm, xtol=1e-16)
    psi_s = (q * doping * width**2 / 2 + q * amount * depth) / eps_si
    gate = psi_s + q * (doping * width + amount) / C
    n = density(width)
    return gate, psi_s, width, x, n / n.sum()


C = eps_ox / t_ox
ideal = q * dose / C
vt, phi_f, W = bulk(doping, T_room)
mesh = Mesh()
none = np.zeros(len(mesh.x))
V_ref = threshold(mesh, none)
psi_ref, n_ref = solve_poisson(mesh, V_ref, doping, T_room, none)
N_inv = n_ref.sum()
mV = 1e3

# Interface result: explicit oxide mesh against q*N/C, at two dopings
interface = threshold(mesh, mesh.sheet(0)) - V_ref
assert abs(interface - ideal) < 1e-6
assert abs(ideal * mV - 23) < 0.5
narrow = []
for NA in (1e17 * 1e6, doping):
    narrow.append(threshold(mesh, mesh.exponential(0.2 * nm), NA)
                  - threshold(mesh, none, NA))
    assert abs(narrow[-1] - ideal) < 0.3e-3

# Finite depth at fixed surface potential; depletion edges are not sharp
buried = {}
for d in (10, 20):
    buried[d] = threshold(mesh, mesh.sheet(d * nm)) - V_ref
    assert abs(buried[d] - ideal * (1 - d * nm / W)) < 0.03 * ideal
spread = threshold(mesh, mesh.exponential(2 * nm)) - V_ref
assert abs(spread - ideal * (1 - 2 * nm / W)) < 0.03 * ideal
moved = threshold(mesh, mesh.sheet(0) + mesh.sheet(20 * nm, -dose)) - V_ref
assert abs(moved - ideal * 20 * nm / W) < 0.03 * ideal

# Fixed electron charge: classical and quantized electrons
classical, quantum, predicted_c, predicted_q = {}, {}, {}, {}
Vq, psi_q, Wq, xq, weight_q = quantum_threshold(N_inv, 0, 0)
for d in (1, 2):
    classical[d] = threshold(mesh, mesh.sheet(d * nm),
                             electrons=N_inv) - V_ref
    predicted_c[d] = fixed_charge_formula(mesh.x, n_ref / N_inv, d * nm, W)
    assert abs(classical[d] - predicted_c[d]) < 0.1e-3
    quantum[d] = quantum_threshold(N_inv, d * nm, dose)[0] - Vq
    predicted_q[d] = fixed_charge_formula(xq, weight_q, d * nm, Wq)
    assert abs(quantum[d] - predicted_q[d]) < 0.1e-3
    assert quantum[d] > ideal

# Mesh refinement
fine = Mesh(2)
V_fine = threshold(fine, np.zeros(len(fine.x)))
spread_fine = threshold(fine, fine.exponential(2 * nm)) - V_fine
mesh_change = spread_fine - spread
q_fine = (quantum_threshold(N_inv, 2 * nm, dose, 0.05 * nm)[0]
          - quantum_threshold(N_inv, 0, 0, 0.05 * nm)[0])
assert abs(mesh_change) < 0.05e-3
assert abs(q_fine - quantum[2]) < 0.1e-3

# Temperature of use and other neglected effects
hot = (threshold(mesh, mesh.exponential(2 * nm), T=400.0)
       - threshold(mesh, none, T=400.0))
Q_ref = C * (V_ref - psi_ref[mesh.surface])
N_gate = 1e20 * 1e6


def gate_drop(Q):
    return Q**2 / (2 * q * eps_si * N_gate)


poly = gate_drop(Q_ref + q * dose) - gate_drop(Q_ref)
thickness = q * dose * 0.2 * nm / eps_ox
side = 250 * nm
atoms = dose * side**2
random_shift = ideal / np.sqrt(atoms)
neutral = 1 / (1 + np.exp((gap / 2 + phi_f - 0.045) / vt) / 4)
Nc_room = 12 * ((0.916 * 0.19**2)**(1 / 3) * m0 * kB * T_room
                / (2 * np.pi * hbar**2))**1.5
degeneracy = doping / Nc_room / 2**1.5
F_ox = (Q_ref + q * dose) / eps_ox
action = quad(lambda s: 2 * np.sqrt(
    2 * 0.4 * m0 * q * (3.1 - F_ox * s)) / hbar, 0, t_ox)[0]

print(f"Oxide thickness: {t_ox/nm:.1f} nm")
print(f"Relative permittivity, oxide: {eps_ox/const.epsilon_0:.1f}")
print(f"Relative permittivity, Si: {eps_si/const.epsilon_0:.1f}")
print(f"Extra boron dose: {dose/1e4:.1e} cm^-2")
print(f"Substrate boron: {doping/1e6:.1e} cm^-3")
print(f"Temperature: {T_room:.0f} K")
print(f"Intrinsic density, rough: {intrinsic(T_room)/1e6:.1e} cm^-3")
print(f"Oxide capacitance: {C*100:.4f} uF/cm2")
print(f"Extra charge magnitude: {q*dose*100:.5f} uC/cm2")
print(f"Ideal interface shift qN/C: {ideal*mV:.2f} mV")
print(f"Interface shift, Poisson: {interface*mV:.2f} mV")
print(f"0.2 nm decay, 1e17 cm^-3 doping: {narrow[0]*mV:.2f} mV")
print(f"0.2 nm decay, 5e17 cm^-3 doping: {narrow[1]*mV:.2f} mV")
print(f"Surface potential 2 phi_F: {2*phi_f:.4f} V")
print(f"Depletion width: {W/nm:.2f} nm")
print(f"Reference threshold above flat band: {V_ref:.4f} V")
print(f"Electron density at threshold: {N_inv/1e4:.2e} cm^-2")
for d in (10, 20):
    print(f"Fixed psi_s, sheet at {d} nm, Poisson: {buried[d]*mV:.2f} mV")
    print(f"  depletion formula: {ideal*(1-d*nm/W)*mV:.2f} mV")
print(f"Fixed psi_s, 2 nm decay, Poisson: {spread*mV:.2f} mV")
print(f"  depletion formula: {ideal*(1-2*nm/W)*mV:.2f} mV")
print(f"Dose moved from 20 nm to interface: {moved*mV:.2f} mV")
print(f"  depletion formula: {ideal*20*nm/W*mV:.2f} mV")
print(f"Mean electron depth, classical: "
      f"{np.sum(n_ref*mesh.x)/N_inv/nm:.2f} nm")
print(f"Mean electron depth, quantum: {np.sum(weight_q*xq)/nm:.2f} nm")
print(f"Quantum depletion width: {Wq/nm:.2f} nm")
for d in (1, 2):
    print(f"Fixed charge, {d} nm, classical: {classical[d]*mV:.2f} mV")
    print(f"  first-order formula: {predicted_c[d]*mV:.2f} mV")
    print(f"Fixed charge, {d} nm, quantum: {quantum[d]*mV:.2f} mV")
    print(f"  first-order formula: {predicted_q[d]*mV:.2f} mV")
print(f"Mesh halving, 2 nm decay shift: {mesh_change*mV:.4f} mV")
print(f"Mesh halving, reference threshold: {(V_fine-V_ref)*mV:.4f} mV")
print(f"Mesh halving, quantum 2 nm: {(q_fine-quantum[2])*mV:.4f} mV")
print(f"Fixed psi_s, 2 nm decay at 400 K: {hot*mV:.2f} mV")
print(f"Added gate depletion, 1e20 cm^-3 gate: {poly*mV:.2f} mV")
print(f"Effect of 0.2 nm thicker oxide: {thickness*mV:.2f} mV")
print(f"Extra atoms under 250 nm square gate: {atoms:.1f}")
print(f"Random-number spread of shift: {random_shift*mV:.2f} mV")
print(f"Neutral boron fraction at interface: {neutral:.1e}")
print(f"Electron degeneracy correction: {degeneracy*100:.2f} percent")
print(f"Oxide field at threshold: {F_ox/1e8:.2f} MV/cm")
print(f"log10 oxide tunnelling factor: {-action/np.log(10):.1f}")
print("success")
```

Output:

```
Oxide thickness: 5.0 nm
Relative permittivity, oxide: 3.9
Relative permittivity, Si: 11.7
Extra boron dose: 1.0e+11 cm^-2
Substrate boron: 5.0e+17 cm^-3
Temperature: 300 K
Intrinsic density, rough: 1.0e+10 cm^-3
Oxide capacitance: 0.6906 uF/cm2
Extra charge magnitude: 0.01602 uC/cm2
Ideal interface shift qN/C: 23.20 mV
Interface shift, Poisson: 23.20 mV
0.2 nm decay, 1e17 cm^-3 doping: 23.11 mV
0.2 nm decay, 5e17 cm^-3 doping: 23.03 mV
Surface potential 2 phi_F: 0.9166 V
Depletion width: 48.69 nm
Reference threshold above flat band: 1.4814 V
Electron density at threshold: 3.51e+10 cm^-2
Fixed psi_s, sheet at 10 nm, Poisson: 18.09 mV
  depletion formula: 18.43 mV
Fixed psi_s, sheet at 20 nm, Poisson: 13.26 mV
  depletion formula: 13.67 mV
Fixed psi_s, 2 nm decay, Poisson: 22.00 mV
  depletion formula: 22.25 mV
Dose moved from 20 nm to interface: 9.79 mV
  depletion formula: 9.53 mV
Mean electron depth, classical: 0.72 nm
Mean electron depth, quantum: 2.01 nm
Quantum depletion width: 50.31 nm
Fixed charge, 1 nm, classical: 23.78 mV
  first-order formula: 23.79 mV
Fixed charge, 1 nm, quantum: 24.65 mV
  first-order formula: 24.65 mV
Fixed charge, 2 nm, classical: 23.53 mV
  first-order formula: 23.56 mV
Fixed charge, 2 nm, quantum: 25.41 mV
  first-order formula: 25.41 mV
Mesh halving, 2 nm decay shift: -0.0002 mV
Mesh halving, reference threshold: -0.0103 mV
Mesh halving, quantum 2 nm: 0.0005 mV
Fixed psi_s, 2 nm decay at 400 K: 21.86 mV
Added gate depletion, 1e20 cm^-3 gate: 0.38 mV
Effect of 0.2 nm thicker oxide: 0.93 mV
Extra atoms under 250 nm square gate: 62.5
Random-number spread of shift: 2.93 mV
Neutral boron fraction at interface: 1.8e-16
Electron degeneracy correction: 0.65 percent
Oxide field at threshold: 1.18 MV/cm
log10 oxide tunnelling factor: -23.6
success
```
